# Cubic Resistivity Scaling of the Nonlocal Valley Hall Resistance: a program that tests the result

```python
"""
Nonlocal resistance of a long Hall bar with coupled charge and valley diffusion.
Result under test (narrow bar W << ell, distance L >> W, small valley Hall
angle theta, small theta**2 * L / ell, fixed diffusion length):
    R_v = (W / (2 ell)) * sigma_v**2 * rho**3 * exp(-L / ell)
W: bar width, L: distance from current contacts to voltage contacts,
ell: valley diffusion length, rho: bulk resistivity, sigma_v: valley Hall
conductivity (difference of valley currents per field), theta = sigma_v * rho.
At large enough L, a finite width W < pi ell replaces W/(2 ell) by
(2 ell/W) tan(W/(2 ell))**2; the L needed grows without bound as W nears pi ell.
Lengths are in micrometres; reduced resistances are R / rho.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit
from scipy import constants as const


# ---------- finite elements for the two valley potentials (W = 1) ----------
CELL = 1 / 20
HALF_LENGTH = 12
NX = 2 * HALF_LENGTH * 20 + 1
NY = 21


def line_matrices(n, a):
    """Stiffness, mass and first-derivative matrices of linear elements."""
    ends = np.ones(n)
    ends[0] = ends[-1] = 0.5
    off = np.ones(n - 1)
    stiff = sp.diags([-off / a, 2 * ends / a, -off / a], [-1, 0, 1])
    mass = sp.diags([off * a / 6, 4 * ends * a / 6, off * a / 6], [-1, 0, 1])
    middle = np.zeros(n)
    middle[0], middle[-1] = -0.5, 0.5
    deriv = sp.diags([off / 2, middle, -off / 2], [-1, 0, 1])
    return stiff, mass, deriv


KX, MX, CX = line_matrices(NX, CELL)
KY, MY, CY = line_matrices(NY, CELL)
STIFF = sp.kron(KX, MY) + sp.kron(MX, KY)
MASS = sp.kron(MX, MY)
HALL = sp.kron(CX.T, CY) - sp.kron(CX, CY.T)


def solve_bar(theta, ell, load):
    """Return charge potential and valley potential for unit current, rho = 1."""
    relax = MASS / (2 * ell**2)
    system = sp.bmat([[STIFF + theta * HALL + relax, -relax],
                      [-relax, STIFF - theta * HALL + relax]]).tolil()
    system[0, 0] += 1.0          # fixes the free additive constant
    rhs = np.concatenate([load.ravel(), load.ravel()])
    sol = spsolve(system.tocsc(), rhs)
    plus, minus = sol.reshape(2, NX, NY)
    return (plus + minus) / 2, (plus - minus) / 2


def column(x):
    return int(round((x + HALF_LENGTH) / CELL))


cross_load = np.zeros((NX, NY))
cross_load[column(0), 0] = 1.0
cross_load[column(0), -1] = -1.0


def fem_nonlocal(theta, ell, x):
    phi, v = solve_bar(theta, ell, cross_load)
    i = column(x)
    return phi[i, 0] - phi[i, -1], v[i, NY // 2]


# ---------- analytic results ----------
def leakage(x, width):
    return 2 / np.pi * np.log(1 / np.tanh(np.pi * x / (2 * width)))


def fourier_nonlocal(theta, ell, x, width):
    """Full Fourier solution; its slow tail is integrated in closed form."""
    h = width / 2

    def remainder(k):
        k = max(k, 1e-12)
        q = np.sqrt(k * k + 1 / ell**2)
        edge = k / q * np.tanh(k * h) / np.tanh(q * h)
        return np.tanh(k * h) / k * (1 / (1 + theta**2 * edge)
                                     - 1 / (1 + theta**2))
    part = quad(remainder, 0, np.inf, weight='cos', wvar=x,
                epsabs=1e-10, limit=400, limlst=200)[0]
    return 2 / np.pi * part + leakage(x, width) / (1 + theta**2)


def pole_valley(theta, ell, x, width):
    return (theta**2 * 2 * ell / width * np.tan(width / (2 * ell))**2
            * np.exp(-x / ell))


def narrow_valley(theta, ell, x, width):
    s = 1 + theta**2
    return (width * theta**2 / (2 * ell * s**1.5)
            * np.exp(-x / (ell * np.sqrt(s))))


# ---------- example parameters ----------
W, L, ELL = 1.0, 5.0, 1.5
quantum = const.e**2 / const.h
sigma_v = quantum
rhos = np.array([1e3, 2e3, 4e3])
thetas = sigma_v * rhos

# ---------- tests of the diffusion problem ----------
ohmic_near = fem_nonlocal(0.0, ELL, 1.0)[0]
assert abs(ohmic_near / leakage(1.0, W) - 1) < 0.02
fem_ohmic = fem_nonlocal(0.0, ELL, L)[0]
fem_runs = [fem_nonlocal(t, ELL, L) for t in thetas]
fem_total = np.array([r[0] for r in fem_runs])
fem_valley = fem_total - fem_ohmic
pole = pole_valley(thetas, ELL, L, W)
assert np.all(abs(fem_valley / pole - 1) < 0.01)

v_formula = -thetas * ELL / W * np.tan(W / (2 * ELL)) * np.exp(-L / ELL)
assert abs(fem_runs[0][1] / v_formula[0] - 1) < 0.005

exponents = np.diff(np.log(rhos * fem_valley)) / np.diff(np.log(rhos))
assert np.all(abs(exponents - 3) < 0.03)

strong_fem = fem_nonlocal(1.0, ELL, 2.0)[0]
strong_fourier = fourier_nonlocal(1.0, ELL, 2.0, W)
assert abs(strong_fem / strong_fourier - 1) < 0.01

# longitudinal drive: the valley Hall effect raises the apparent conductivity
long_load = np.zeros((NX, NY))
long_load[0] = MY @ np.ones(NY)
long_load[-1] = -long_load[0]
phi_long = solve_bar(1.0, ELL, long_load)[0]
drop = phi_long[column(-2), NY // 2] - phi_long[column(2), NY // 2]
u = W / (2 * ELL)
sigma_ratio_fem = 4 / drop
sigma_ratio = 1 + np.tanh(u) / u
assert abs(sigma_ratio_fem / sigma_ratio - 1) < 0.005

# narrow channel at any angle, including the approach to saturation
for t in (0.1, 1.0, 10.0):
    full = fourier_nonlocal(t, 1.0, 1.0, 0.05)
    assert abs(full / narrow_valley(t, 1.0, 1.0, 0.05) - 1) < 0.01
t0, step, x0 = 0.5, 0.02, 2.0
up, down = t0 * np.exp(step), t0 * np.exp(-step)
slope_num = 1 + np.log(fourier_nonlocal(up, 1.0, x0, 0.05)
                       / fourier_nonlocal(down, 1.0, x0, 0.05)) / (2 * step)
slope_formula = 3 / (1 + t0**2) + x0 * t0**2 / (1 + t0**2)**1.5
assert abs(slope_num - slope_formula) < 0.01
huge = 1e5
assert abs(narrow_valley(huge, ELL, L, W) * huge / (W / (2 * ELL)) - 1) < 1e-3

# ---------- gapped Dirac band: drift of sigma_v and ell with gating ----------
half_gap, temperature, mobility = 0.015, 100.0, 5.0   # eV, K, m^2/(V s)
kT = const.k * temperature / const.e
v_dirac = 1e6
hv = const.hbar * v_dirac / const.e * 1e9             # eV nm


def carriers(mu):
    """Electron and hole densities in 1/nm^2, four spin-valley copies."""
    top = 0.6
    pre = 2 / (np.pi * hv**2)
    n = quad(lambda e: e * expit((mu - e) / kT), half_gap, top, limit=200)[0]
    p = quad(lambda e: e * expit((-mu - e) / kT), half_gap, top, limit=200)[0]
    return pre * n, pre * p


def resistivity(mu):
    return 1 / (const.e * mobility * sum(carriers(mu)) * 1e18)


def hall_fraction(mu):
    """Intrinsic sigma_v over 2 e^2/h, its in-gap value at zero temperature."""
    return quad(lambda s: expit((mu + half_gap / s) / kT)
                - expit((mu - half_gap / s) / kT), 0, 1, limit=200)[0]


def diffusion(mu):
    d = 1e-4
    n1, p1 = carriers(mu + d)
    n0, p0 = carriers(mu - d)
    dos = ((n1 - p1) - (n0 - p0)) / (2 * d) * 1e18
    return 1 / (resistivity(mu) * const.e * dos)


def kubo_integrand(k, mu):
    ham = np.array([[half_gap, k], [k, -half_gap]], dtype=complex)
    energy, vec = np.linalg.eigh(ham)
    sx = np.array([[0, 1], [1, 0]], dtype=complex)
    sy = np.array([[0, -1j], [1j, 0]])
    val, con = vec[:, 0], vec[:, 1]
    prod = (con.conj() @ sx @ val) * (val.conj() @ sy @ con)
    curvature = 2 * abs(prod.imag) / (energy[1] - energy[0])**2
    occ = expit((mu - energy) / kT)
    return 2 * k * curvature * (occ[0] - occ[1])


mus = np.array([brentq(lambda m: resistivity(m) - r, 0.0, 0.15) for r in rhos])
fractions = np.array([hall_fraction(m) for m in mus])
kubo = (quad(kubo_integrand, 0, 0.2, args=(mus[1],), limit=200)[0]
        + quad(kubo_integrand, 0.2, np.inf, args=(mus[1],), limit=200)[0])
assert abs(kubo / fractions[1] - 1) < 1e-4

D = np.array([diffusion(m) for m in mus])
tau_v = (ELL * 1e-6)**2 / D[1]
ells = np.sqrt(D * tau_v) * 1e6
sv_band = 2 * quantum * fractions


def apparent_exponent(sv, el):
    r = rhos * pole_valley(sv * rhos, el, L, W)
    return np.log(r[2] / r[0]) / np.log(rhos[2] / rhos[0])


exp_sigma = apparent_exponent(sv_band, ELL * np.ones(3))
exp_ell = apparent_exponent(sigma_v * np.ones(3), ells)
exp_both = apparent_exponent(sv_band, ells)


def mean_free_path(mu, diff):
    def weight(e):
        f = expit((mu - e) / kT)
        return e * f * (1 - f)
    num = quad(lambda e: weight(e) * (1 - (half_gap / e)**2),
               half_gap, 0.6, limit=200)[0]
    den = quad(weight, half_gap, 0.6, limit=200)[0]
    return 2 * diff / (v_dirac * np.sqrt(num / den)) * 1e6


paths = [mean_free_path(m, d) for m, d in zip(mus, D)]
crossover = brentq(lambda x: np.log(leakage(x, W)
                   / pole_valley(thetas[1], ELL, x, W)), 0.5, 5.0)

# ---------- output ----------
print(f"Width W, distance L, diffusion length ell: {W}, {L}, {ELL} um")
print(f"Valley Hall conductivity e^2/h: {sigma_v*1e6:.3f} uS")
for i, r in enumerate(rhos):
    print(f"-- resistivity {r/1e3:.0f} kOhm")
    print(f"valley Hall angle theta: {thetas[i]:.4f}")
    print(f"R_v narrow cubic law: "
          f"{r*W/(2*ELL)*thetas[i]**2*np.exp(-L/ELL)*1e3:.2f} mOhm")
    print(f"R_v with finite width: {r*pole[i]*1e3:.2f} mOhm")
    print(f"R_v finite elements: {r*fem_valley[i]*1e3:.2f} mOhm")
    print(f"ohmic leakage: {r*leakage(L, W)*1e3:.3f} mOhm")
    print(f"band sigma_v / (e^2/h): {2*fractions[i]:.3f}")
    print(f"chemical potential: {mus[i]*1e3:.1f} meV")
    print(f"ell at fixed valley lifetime: {ells[i]:.3f} um")
    print(f"mean free path: {paths[i]:.3f} um")
print("-- scaling and limits")
print(f"exponent 1 to 2 kOhm, finite elements: {exponents[0]:.4f}")
print(f"exponent 2 to 4 kOhm, finite elements: {exponents[1]:.4f}")
print(f"valley potential at L, 2 kOhm, per current: {v_formula[1]*2e3:.3f} Ohm")
print(f"finite-width factor over W/(2 ell): {np.tan(u)**2/u**2:.4f}")
print(f"distance where leakage equals R_v, 2 kOhm: {crossover:.2f} um")
print(f"resistivity at theta = 1: {1/sigma_v/1e3:.2f} kOhm")
print(f"narrow-bar saturation W/(2 ell sigma_v): {W/(2*ELL*sigma_v)/1e3:.2f} kOhm")
print(f"sigma_eff/sigma at theta = 1, formula: {sigma_ratio:.4f}")
print(f"sigma_eff/sigma at theta = 1, finite elements: {sigma_ratio_fem:.4f}")
print(f"R/rho at theta = 1, x = 2 um, Fourier: {strong_fourier:.5f}")
print(f"R/rho at theta = 1, x = 2 um, finite elements: {strong_fem:.5f}")
print("-- gating of the gapped Dirac band")
print(f"half-gap {half_gap*1e3:.0f} meV, temperature {temperature:.0f} K, "
      f"mobility {mobility*1e4:.0f} cm2/Vs")
print(f"diffusion constant at 2 kOhm: {D[1]*1e4:.0f} cm2/s")
print(f"valley lifetime: {tau_v*1e12:.1f} ps")
print(f"exponent 1 to 4 kOhm, only sigma_v drifts: {exp_sigma:.2f}")
print(f"exponent 1 to 4 kOhm, only ell drifts: {exp_ell:.2f}")
print(f"exponent 1 to 4 kOhm, both drift: {exp_both:.2f}")
print("verified")
```

It prints:

```
Width W, distance L, diffusion length ell: 1.0, 5.0, 1.5 um
Valley Hall conductivity e^2/h: 38.740 uS
-- resistivity 1 kOhm
valley Hall angle theta: 0.0387
R_v narrow cubic law: 17.85 mOhm
R_v with finite width: 19.26 mOhm
R_v finite elements: 19.26 mOhm
ohmic leakage: 0.192 mOhm
band sigma_v / (e^2/h): 0.845
chemical potential: 40.9 meV
ell at fixed valley lifetime: 1.748 um
mean free path: 0.225 um
-- resistivity 2 kOhm
valley Hall angle theta: 0.0775
R_v narrow cubic law: 142.77 mOhm
R_v with finite width: 154.06 mOhm
R_v finite elements: 154.14 mOhm
ohmic leakage: 0.384 mOhm
band sigma_v / (e^2/h): 1.187
chemical potential: 28.4 meV
ell at fixed valley lifetime: 1.500 um
mean free path: 0.175 um
-- resistivity 4 kOhm
valley Hall angle theta: 0.1550
R_v narrow cubic law: 1142.19 mOhm
R_v with finite width: 1232.45 mOhm
R_v finite elements: 1235.63 mOhm
ohmic leakage: 0.768 mOhm
band sigma_v / (e^2/h): 1.497
chemical potential: 18.8 meV
ell at fixed valley lifetime: 1.327 um
mean free path: 0.146 um
-- scaling and limits
exponent 1 to 2 kOhm, finite elements: 3.0008
exponent 2 to 4 kOhm, finite elements: 3.0030
valley potential at L, 2 kOhm, per current: -2.871 Ohm
finite-width factor over W/(2 ell): 1.0790
distance where leakage equals R_v, 2 kOhm: 2.58 um
resistivity at theta = 1: 25.81 kOhm
narrow-bar saturation W/(2 ell sigma_v): 8.60 kOhm
sigma_eff/sigma at theta = 1, formula: 1.9645
sigma_eff/sigma at theta = 1, finite elements: 1.9645
R/rho at theta = 1, x = 2 um, Fourier: 0.04864
R/rho at theta = 1, x = 2 um, finite elements: 0.04862
-- gating of the gapped Dirac band
half-gap 15 meV, temperature 100 K, mobility 50000 cm2/Vs
diffusion constant at 2 kOhm: 769 cm2/s
valley lifetime: 29.3 ps
exponent 1 to 4 kOhm, only sigma_v drifts: 3.83
exponent 1 to 4 kOhm, only ell drifts: 2.57
exponent 1 to 4 kOhm, both drift: 3.40
verified
```
